# The Persistent Spin Helix at Equal Rashba and Dresselhaus Strengths: a program that tests the result

```python
"""
Persistent spin helix for equal linear Rashba and Dresselhaus strengths.

Result under test: for
  H = p^2/2m + alpha (ky sx - kx sy) + beta (kx sx - ky sy) + V(r)
with beta = alpha, the operator exp(-i Q x_plus) T_plus commutes with H, where
  Q = 4 m alpha / hbar^2,  x_plus = (x + y)/sqrt(2),
  s_n = (sx - sy)/sqrt(2), s_plus = (sx + sy)/sqrt(2),
  T_plus = (s_plus + i sz)/2 (raises s_n).
alpha, beta: energy times length; k = p/hbar; sx, sy, sz: Pauli matrices.
Physical example: energies in meV, lengths in nm, times in ps.
Model tests: hbar = m = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]], complex)
SZ = np.diag([1.0, -1.0]).astype(complex)
ONE = np.eye(2, dtype=complex)
S_N = (SX - SY) / np.sqrt(2)
S_PLUS = (SX + SY) / np.sqrt(2)
T_PLUS = (S_PLUS + 1j * SZ) / 2
E_PLUS = np.array([1.0, 1.0]) / np.sqrt(2)

# ---------------- example parameters (rough, GaAs-well regime) -------------
mass_ratio = 0.067
alpha = 0.30              # meV nm
density_cm2 = 2.0e11      # cm^-2
mobility_cm2 = 2.0e4      # cm^2/Vs
temperature = 10.0        # K
gamma = 10.0              # meV nm^3, cubic Dresselhaus coefficient
barrier = 250.0           # meV
gap = 1500.0              # meV

hbar = const.hbar / const.e * 1e15                   # meV ps
mass = mass_ratio * const.m_e / const.e * 1e9        # meV ps^2/nm^2
h2m = hbar**2 / mass                                 # meV nm^2
Q = 4 * mass * alpha / hbar**2                       # 1/nm
period = 2 * np.pi / Q
energy_shift = 2 * mass * alpha**2 / hbar**2


def bloch_hamiltonian(k, a, b, hbar2_over_m):
    kx, ky = k
    return (hbar2_over_m * (kx**2 + ky**2) / 2 * ONE
            + a * (ky * SX - kx * SY) + b * (kx * SX - ky * SY))


# ---------------- band shift found without the formula ---------------------
def branch_energy(k, b, spin_axis, sign):
    energies, vectors = np.linalg.eigh(bloch_hamiltonian(k, alpha, b, h2m))
    spin = [np.vdot(v, spin_axis @ v).real for v in vectors.T]
    return energies[np.argmax(sign * np.array(spin))]


def required_shift(angle, b, direction, spin_axis):
    across = np.array([-direction[1], direction[0]])
    k = 0.1 * (np.cos(angle) * direction + np.sin(angle) * across)
    target = branch_energy(k, b, spin_axis, -1)
    return brentq(lambda q: branch_energy(k - q * direction, b, spin_axis, 1)
                  - target, 0.0, 0.005, xtol=1e-15)


angles = np.radians([0, 45, 60, -50, 180, 140])
shifts_equal = np.array([required_shift(t, alpha, E_PLUS, S_N)
                         for t in angles])
assert np.allclose(shifts_equal, Q, rtol=1e-8)
other_diagonal = np.array([-1.0, 1.0]) / np.sqrt(2)
shifts_opposite = np.array([required_shift(t, -alpha, other_diagonal, S_PLUS)
                            for t in angles])
assert np.allclose(shifts_opposite, Q, rtol=1e-8)
shifts_unequal = np.array([required_shift(t, 0.6 * alpha, E_PLUS, S_N)
                           for t in angles[:3]])
unequal_spread = np.ptp(shifts_unequal) / shifts_unequal.mean()
assert unequal_spread > 0.02

# ---------------- factorized Hamiltonian and helix profile -----------------
k_test = np.array([0.037, -0.081])
H_test = bloch_hamiltonian(k_test, alpha, alpha, h2m)
assert np.allclose(H_test, h2m * (k_test @ k_test) / 2 * ONE
                   + 2 * alpha * (k_test @ E_PLUS) * S_N)
assert np.allclose(S_N @ T_PLUS - T_PLUS @ S_N, 2 * T_PLUS)

spin_z_up = np.array([1, 0], complex)
part_up = (ONE + S_N) / 2 @ spin_z_up
part_down = (ONE - S_N) / 2 @ spin_z_up
k_mean = 0.06
H_up = bloch_hamiltonian((k_mean - Q / 2) * E_PLUS, alpha, alpha, h2m)
H_down = bloch_hamiltonian((k_mean + Q / 2) * E_PLUS, alpha, alpha, h2m)
common_energy = h2m * k_mean**2 / 2 - energy_shift
assert np.allclose(H_up @ part_up, common_energy * part_up, atol=1e-12)
assert np.allclose(H_down @ part_down, common_energy * part_down, atol=1e-12)
for x in np.linspace(0, period, 9):
    psi = (np.exp(1j * (k_mean - Q / 2) * x) * part_up
           + np.exp(1j * (k_mean + Q / 2) * x) * part_down)
    assert abs(np.vdot(psi, SZ @ psi).real - np.cos(Q * x)) < 1e-10
    assert abs(np.vdot(psi, S_PLUS @ psi).real + np.sin(Q * x)) < 1e-10

# ---------------- two-dimensional potential, hbar = m = 1 ------------------
a_model = 0.5
Q_model = 4 * a_model
box = 2 * np.pi * np.sqrt(2) * 2 / Q_model     # two helix phases per side
unit_k = 2 * np.pi / box
# each entry: integer wave numbers along x and y, amplitude, phase
potential_terms = [(1, 0, 0.8, 0.3), (0, 1, 0.7, 1.1),
                   (2, 1, 0.5, 2.0), (1, -1, 0.6, 0.4)]


def low_spectra(n_max=8):
    """Lowest levels without spin and with spin-orbit coupling."""
    modes = [(i, j) for i in range(-n_max, n_max + 1)
             for j in range(-n_max, n_max + 1)]
    index = {mode: i for i, mode in enumerate(modes)}
    V = np.zeros((len(modes), len(modes)), complex)
    for (i, j), col in index.items():
        for gx, gy, amp, phase in potential_terms:
            for sign in (1, -1):
                row = index.get((i + sign * gx, j + sign * gy))
                if row is not None:
                    V[row, col] += amp / 2 * np.exp(1j * sign * phase)
    k = unit_k * np.array(modes, float)
    scalar = V + np.diag((k**2).sum(axis=1) / 2)
    field_x = a_model * (k[:, 1] + k[:, 0])
    field_y = -a_model * (k[:, 0] + k[:, 1])
    full = (np.kron(ONE, scalar) + np.kron(SX, np.diag(field_x))
            + np.kron(SY, np.diag(field_y)))
    return np.linalg.eigvalsh(scalar)[:4], np.linalg.eigvalsh(full)[:8]


scalar_levels, spin_levels = low_spectra()
spectrum_error = np.max(np.abs(
    spin_levels - np.repeat(scalar_levels, 2) + 2 * a_model**2))
assert spectrum_error < 1e-5      # finite plane-wave set


def propagate(b, n=48, dt=0.02, steps=200):
    """Histories of helix, opposite-helicity and uniform z-spin amplitudes."""
    x = np.arange(n) * box / n
    X, Y = np.meshgrid(x, x, indexing="ij")
    k = 2 * np.pi * np.fft.fftfreq(n, box / n)
    KX, KY = np.meshgrid(k, k, indexing="ij")
    V = sum(amp * np.cos(unit_k * (gx * X + gy * Y) + phase)
            for gx, gy, amp, phase in potential_terms)
    bx = a_model * KY + b * KX
    by = -a_model * KX - b * KY
    size = np.hypot(bx, by)
    sine = dt * np.sinc(size * dt / np.pi)
    cosine = np.cos(size * dt)
    kinetic = np.exp(-1j * dt * (KX**2 + KY**2) / 2)
    half_V = np.exp(-1j * dt * V / 2)
    packet = np.exp(4 * (np.cos(unit_k * (X - box / 2))
                         + np.cos(unit_k * (Y - box / 2)) - 2))
    psi = np.array([packet, 0 * packet], complex)
    psi /= np.sqrt(np.sum(np.abs(psi)**2))
    wave = np.exp(-1j * Q_model * (X + Y) / np.sqrt(2))
    history = []
    for step in range(steps + 1):
        local_T = np.einsum("aij,ab,bij->ij", psi.conj(), T_PLUS, psi)
        sz = np.sum(np.abs(psi[0])**2 - np.abs(psi[1])**2)
        history.append([np.sum(wave * local_T),
                        np.sum(wave.conj() * local_T), sz])
        up, down = np.fft.fft2(half_V * psi, axes=(1, 2))
        new_up = cosine * up - 1j * sine * (bx - 1j * by) * down
        new_down = cosine * down - 1j * sine * (bx + 1j * by) * up
        psi = half_V * np.fft.ifft2(
            kinetic * np.array([new_up, new_down]), axes=(1, 2))
    return np.array(history)


history_equal = propagate(a_model)
history_unequal = propagate(0.5 * a_model)
change_equal = np.max(np.abs(history_equal - history_equal[0]), axis=0)
change_unequal = np.max(np.abs(history_unequal - history_unequal[0]), axis=0)
helix_start = abs(history_equal[0, 0])
assert change_equal[0] < 1e-8
assert change_equal[1] > 0.05 and change_equal[2] > 0.3
assert change_unequal[0] > 0.05


# ---------------- two interacting electrons on a line ----------------------
def two_electron_commutator(spin_dependent, n=32):
    """Relative size of [H, C1 + C2] psi; spin basis diagonal in s_n."""
    length = 4 * np.pi / Q_model
    x = np.arange(n) * length / n
    k = 2 * np.pi * np.fft.fftfreq(n, length / n)
    rng = np.random.default_rng(3)
    modes = np.abs(np.fft.fftfreq(n, 1 / n)) <= 4
    coeff = rng.normal(size=(2, 2, n, n)) + 1j * rng.normal(size=(2, 2, n, n))
    psi = np.fft.ifft2(coeff * np.outer(modes, modes), axes=(2, 3))
    s = np.array([1.0, -1.0])
    k1, k2 = k[:, None], k[None, :]
    s1, s2 = s[:, None, None, None], s[None, :, None, None]
    one_body = (k1**2 + k2**2) / 2 + 2 * a_model * (k1 * s1 + k2 * s2)
    W = 1.3 * np.cos(2 * np.pi * (x[:, None] - x[None, :]) / length)
    W = W * (s1 * s2 if spin_dependent else 1.0)

    def H(f):
        return np.fft.ifft2(one_body * np.fft.fft2(f, axes=(2, 3)),
                            axes=(2, 3)) + W * f

    def C(f):
        out = np.zeros_like(f)
        out[0] += np.exp(-1j * Q_model * x)[:, None] * f[1]
        out[:, 0] += np.exp(-1j * Q_model * x)[None, :] * f[:, 1]
        return out

    return np.linalg.norm(H(C(psi)) - C(H(psi))) / np.linalg.norm(H(C(psi)))


commutator_plain = two_electron_commutator(False)
commutator_spin = two_electron_commutator(True)
assert commutator_plain < 1e-11 and commutator_spin > 1e-3

# ---------------- transport quantities of the example ----------------------
k_fermi = np.sqrt(2 * np.pi * density_cm2 * 1e-14)
fermi_energy = h2m * k_fermi**2 / 2
thermal_energy = const.k * temperature / const.e * 1e3
tau = mass_ratio * const.m_e * mobility_cm2 * 1e-4 / const.e * 1e12
v_fermi = hbar * k_fermi / mass
diffusion = v_fermi**2 * tau / 2
precession = 4 * alpha * k_fermi / hbar
beta3 = gamma * k_fermi**2 / 4
beta1 = alpha + beta3


def precession_vector(phi, k, a, b1, g):
    kx, ky = k * np.cos(phi), k * np.sin(phi)
    return (2 / hbar * (a * ky + b1 * kx - g * kx * ky**2),
            2 / hbar * (-a * kx - b1 * ky + g * kx**2 * ky))


phi_test = np.linspace(0, 2 * np.pi, 17)
full_field = precession_vector(phi_test, k_fermi, alpha, beta1, gamma)
linear_field = precession_vector(phi_test, k_fermi, alpha, alpha, 0.0)
third = 2 * beta3 * k_fermi / hbar
assert np.allclose(full_field[0] - linear_field[0],
                   third * np.cos(3 * phi_test), atol=1e-13)
assert np.allclose(full_field[1] - linear_field[1],
                   third * np.sin(3 * phi_test), atol=1e-13)


def decay_rates(q, k=k_fermi, a=alpha, b1=beta1, g=gamma, t=tau, n=48):
    """Sorted decay rates of spin distributions varying as exp(i q x_plus).

    Elastic isotropic scattering with time t; n directions of motion.
    """
    phi = 2 * np.pi * np.arange(n) / n
    ox, oy = precession_vector(phi, k, a, b1, g)
    drift = hbar * k / mass * q * np.cos(phi - np.pi / 4)
    M = np.zeros((n, 3, n, 3), complex)
    for i in range(n):
        M[i, :, i, :] = (np.array([[0, 0, oy[i]], [0, 0, -ox[i]],
                                   [-oy[i], ox[i], 0]])
                         - (1j * drift[i] + 1 / t) * np.eye(3))
    for c in range(3):
        M[:, c, :, c] += 1 / (n * t)
    return np.sort(-np.linalg.eigvals(M.reshape(3 * n, 3 * n)).real)


ideal = dict(b1=alpha, g=0.0)
assert abs(decay_rates(Q, **ideal)[0]) < 1e-10
detuned_rate = decay_rates(0.8 * Q, **ideal)[0]
assert abs(detuned_rate / (diffusion * (0.2 * Q)**2) - 1) < 0.01
uniform_rates = decay_rates(0.0, **ideal)
uniform_rate = uniform_rates[1]
assert abs(uniform_rates[0]) < 1e-10
# the short-time formula has corrections of order (precession * tau)^2
assert abs(uniform_rate / (precession**2 * tau / 2) - 1) < 0.02

helix_rate = decay_rates(Q)[0]
helix_formula = 3 * beta3**2 * k_fermi**2 * tau / hbar**2
assert abs(helix_rate / helix_formula - 1) < 0.05
short_tau_rate = decay_rates(Q, t=tau / 10)[0]
assert abs(short_tau_rate / (helix_formula / 10) - 1) < 0.005
mesh_shift = abs(decay_rates(Q, n=24)[0] / helix_rate - 1)
assert mesh_shift < 1e-6
mismatch_rate = decay_rates(Q, a=1.1 * alpha)[0]
k_hot = k_fermi * np.sqrt(1 + thermal_energy / fermi_energy)
hot_rate = decay_rates(Q, k=k_hot)[0]

# ---------------- well that supplies the linear Dresselhaus term -----------
kz2_needed = beta1 / gamma


def finite_well_kz2(width):
    """Mean kz^2 of the ground state; same mass in well and barrier."""
    v = 2 * barrier / h2m
    top = min(np.pi / width, np.sqrt(v)) * (1 - 1e-12)
    k = brentq(lambda p: p * np.sin(p * width / 2)
               - np.sqrt(v - p**2) * np.cos(p * width / 2), 1e-9, top)
    kappa = np.sqrt(v - k**2)
    edge = np.cos(k * width / 2)**2
    swing = np.sin(k * width) / (2 * k)
    norm = width / 2 + swing + edge / kappa
    return (k**2 * (width / 2 - swing) + kappa * edge) / norm


well_width = brentq(lambda w: finite_well_kz2(w) - kz2_needed, 8.0, 20.0)
step = well_width / 200
pad = int(15 / step)
profile = np.full(200 + 2 * pad, barrier)
profile[pad:pad + 200] = 0.0
levels, waves = eigh_tridiagonal(
    profile + h2m / step**2, np.full(len(profile) - 1, -h2m / (2 * step**2)),
    select="i", select_range=(0, 1))
kz2_grid = np.sum(np.diff(waves[:, 0])**2) / step**2
assert abs(kz2_grid / kz2_needed - 1) < 0.01    # finite grid step
subband_gap = levels[1] - levels[0]
assert subband_gap > fermi_energy + 5 * thermal_energy

# ---------------- nonparabolic mass from a two-band dispersion -------------
electron_energy = levels[0] + fermi_energy


def two_band_energy(k):
    return gap / 2 * (np.sqrt(1 + 2 * h2m * k**2 / gap) - 1)


k_total = np.sqrt(2 * electron_energy * (1 + electron_energy / gap) / h2m)
dk = 1e-5
slope = (two_band_energy(k_total + dk) - two_band_energy(k_total - dk)) / (2*dk)
mass_increase = h2m * k_total / slope - 1
assert abs(mass_increase - 2 * electron_energy / gap) < 1e-6

# ---------------- printed results ------------------------------------------
print(f"effective mass: {mass_ratio:.3f} m_e")
print(f"Rashba strength alpha: {alpha:.2f} meV nm")
print(f"hbar^2/m: {h2m:.1f} meV nm^2")
print(f"helix wavevector Q: {Q:.4e} 1/nm = {Q*1e3:.3f} 1/um")
print(f"helix period: {period:.0f} nm = {period/1e3:.2f} um")
print(f"energy shift 2 m alpha^2/hbar^2: {energy_shift:.3e} meV")
print(f"Q from band search, mean: {shifts_equal.mean():.4e} 1/nm")
print(f"shift spread at beta=0.6 alpha: {100*unequal_spread:.1f} %")
print(f"model (hbar=m=1) spectrum error: {spectrum_error:.1e}")
print(f"model helix amplitude at start: {helix_start:.3f}")
print(f"its largest change, beta=alpha: {change_equal[0]:.1e}")
print(f"its largest change, beta=alpha/2: {change_unequal[0]:.3f}")
print(f"opposite helicity, largest change: {change_equal[1]:.3f}")
print(f"uniform z spin, largest change from 1: {change_equal[2]:.3f}")
print(f"two-electron relative commutator: {commutator_plain:.1e}")
print(f"same, spin-dependent interaction: {commutator_spin:.3f}")
print(f"electron density: {density_cm2:.1e} cm^-2")
print(f"mobility: {mobility_cm2:.1e} cm^2/Vs")
print(f"temperature: {temperature:.0f} K")
print(f"Fermi wavevector: {k_fermi:.4f} 1/nm")
print(f"Fermi energy: {fermi_energy:.2f} meV")
print(f"thermal energy kT: {thermal_energy:.3f} meV")
print(f"scattering time: {tau:.3f} ps")
print(f"Fermi velocity: {v_fermi:.1f} nm/ps")
print(f"mean free path: {v_fermi*tau:.0f} nm")
print(f"k_F times mean free path: {k_fermi*v_fermi*tau:.1f}")
print(f"diffusion constant: {diffusion*0.01:.0f} cm^2/s")
print(f"largest spin splitting: {4*alpha*k_fermi:.3f} meV")
print(f"precession angle per scattering time: {precession*tau:.3f} rad")
print(f"uniform z-spin lifetime, no cubic term: {1/uniform_rate:.1f} ps")
print(f"cubic coefficient gamma: {gamma:.1f} meV nm^3")
print(f"third-harmonic strength beta3: {beta3:.4f} meV nm")
print(f"beta3/alpha: {100*beta3/alpha:.1f} %")
print(f"bare linear strength beta1: {beta1:.4f} meV nm")
print(f"helix lifetime, kinetic equation: {1e-3/helix_rate:.2f} ns")
print(f"helix lifetime, formula: {1e-3/helix_formula:.2f} ns")
print(f"lifetime ratio, helix to uniform z spin: {uniform_rate/helix_rate:.0f}")
print(f"angle mesh 24 to 48, relative shift: {mesh_shift:.1e}")
print(f"lifetime at unchanged Q, alpha 10 % too large: {1e-3/mismatch_rate:.2f} ns")
print(f"helix lifetime at E_F + kT: {1e-3/hot_rate:.2f} ns")
print(f"needed mean kz^2: {kz2_needed:.5f} 1/nm^2")
print(f"barrier height: {barrier:.0f} meV")
print(f"flat-well width, finite barrier: {well_width:.1f} nm")
print(f"well width, hard walls: {np.pi/np.sqrt(kz2_needed):.1f} nm")
print(f"ground subband energy: {levels[0]:.1f} meV")
print(f"second subband above first, flat well: {subband_gap:.1f} meV")
print(f"band gap used: {gap:.0f} meV")
print(f"nonparabolic increase of m and Q, bulk estimate: {100*mass_increase:.1f} %")
print(f"electron-electron time, order only: "
      f"{hbar*fermi_energy/thermal_energy**2:.0f} ps")
print("all tests passed")
```

Running it gives:

```
effective mass: 0.067 m_e
Rashba strength alpha: 0.30 meV nm
hbar^2/m: 1137.3 meV nm^2
helix wavevector Q: 1.0551e-03 1/nm = 1.055 1/um
helix period: 5955 nm = 5.95 um
energy shift 2 m alpha^2/hbar^2: 1.583e-04 meV
Q from band search, mean: 1.0551e-03 1/nm
shift spread at beta=0.6 alpha: 8.8 %
model (hbar=m=1) spectrum error: 6.5e-09
model helix amplitude at start: 0.294
its largest change, beta=alpha: 3.9e-14
its largest change, beta=alpha/2: 0.363
opposite helicity, largest change: 0.358
uniform z spin, largest change from 1: 1.064
two-electron relative commutator: 3.9e-15
same, spin-dependent interaction: 0.224
electron density: 2.0e+11 cm^-2
mobility: 2.0e+04 cm^2/Vs
temperature: 10 K
Fermi wavevector: 0.1121 1/nm
Fermi energy: 7.15 meV
thermal energy kT: 0.862 meV
scattering time: 0.762 ps
Fermi velocity: 193.7 nm/ps
mean free path: 148 nm
k_F times mean free path: 16.5
diffusion constant: 143 cm^2/s
largest spin splitting: 0.135 meV
precession angle per scattering time: 0.156 rad
uniform z-spin lifetime, no cubic term: 62.5 ps
cubic coefficient gamma: 10.0 meV nm^3
third-harmonic strength beta3: 0.0314 meV nm
beta3/alpha: 10.5 %
bare linear strength beta1: 0.3314 meV nm
helix lifetime, kinetic equation: 15.35 ns
helix lifetime, formula: 15.28 ns
lifetime ratio, helix to uniform z spin: 246
angle mesh 24 to 48, relative shift: 3.4e-12
lifetime at unchanged Q, alpha 10 % too large: 8.00 ns
helix lifetime at E_F + kT: 10.78 ns
needed mean kz^2: 0.03314 1/nm^2
barrier height: 250 meV
flat-well width, finite barrier: 12.3 nm
well width, hard walls: 17.3 nm
ground subband energy: 23.7 meV
second subband above first, flat well: 68.9 meV
band gap used: 1500 meV
nonparabolic increase of m and Q, bulk estimate: 4.1 %
electron-electron time, order only: 6 ps
all tests passed
```
